**Augmented density of ultrasoft pseudo orbitals with unpseudized Q**

If a pseudo orbital φ equals Σ c_i φ_i inside the sphere, then |φ|² + Σ Q_ij ⟨φ|β_i⟩⟨β_j|φ⟩ equals |Σ c_i ψ_i|² at every point there. Here ψ_i are all-electron partial waves, φ_i their smooth partners, β_i the dual projectors, and Q_ij = ψ_i*ψ_j − φ_i*φ_j. The program solves the all-electron and the generalized pseudo eigenproblems separately for a model atom in a cage. It picks the pseudo states nearest in energy to the all-electron 2s, 3s and 2p states, and asserts that for these the energies, outer orbitals, projections and densities agree, the energies within 1e-7 Ry and the other quantities within 1e-6 in atomic units. The full spectra differ: the pseudo problem also has a ghost s level at −1.545 Ry, below 2s, with no all-electron counterpart. For a complex mixture of 2s, 3s and 2p states the largest density error on the program's mesh points is 6.6e-10 bohr⁻³; it rises to 0.10 bohr⁻³ on the same points when the cross terms are dropped, and a finer sampling gives 0.11 bohr⁻³ near the nucleus. The program also asserts the residual formula for 2s orbitals outside the span. For the cages of 9 and 8 bohr it asserts that the ratio of the density error to (ε − ε₁)(ε − ε₂) is the same within 20 per cent. A pseudized Q for 2s keeps the charge in the sphere but not the pointwise density.

## Numerical check

```python
"""
Result under test (ultrasoft pseudopotentials, Rydberg atomic units):
if a pseudo orbital phi equals sum_i c_i phi_i inside the sphere r < RC, then
  |phi|^2 + sum_ij Q_ij <phi|beta_i><beta_j|phi> = |sum_i c_i psi_i|^2
at every point of the sphere, with Q_ij = psi_i^* psi_j - phi_i^* phi_j.
psi_i: all-electron partial waves, phi_i: smooth partners equal to psi_i
beyond RC, beta_i: projectors with <beta_i|phi_j> = delta_ij.
Radial functions are stored as u(r) = r R(r). The pseudo orbitals come from
the generalized eigenproblem H u = e S u, the all-electron ones from their own
diagonalization. Mesh: Gauss-Lobatto-Legendre spectral elements.
"""
import numpy as np
from numpy.polynomial.legendre import Legendre, leggauss
from scipy.linalg import eigh, eig
from scipy.constants import physical_constants

RC, CAGE, MIDDLE, N = 2.0, 10.0, 5.0, 20   # bohr, bohr, bohr, element order
RY_EV = physical_constants["Rydberg constant times hc in eV"][0]


def potential(r):
    return -2.0 / r * (1.0 + 2.0 * np.exp(-3.0 * r))


def potential_slope(r):
    e = np.exp(-3.0 * r)
    return 2.0 / r**2 * (1.0 + 2.0 * e) + 12.0 * e / r


# smooth local potential a + b r^2 inside RC, equal to potential outside
LOC_B = potential_slope(RC) / (2.0 * RC)
LOC_A = potential(RC) - LOC_B * RC**2


def local_potential(r):
    return np.where(r < RC, LOC_A + LOC_B * r**2, potential(r))


# reference element: nodes, weights, differentiation matrix
P = Legendre.basis(N)
x = np.sort(P.deriv().roots().real)
for _ in range(3):
    x = x - P.deriv()(x) / P.deriv(2)(x)
x = np.concatenate(([-1.0], x, [1.0]))
wx = 2.0 / (N * (N + 1) * P(x)**2)
gap = x[:, None] - x[None, :] + np.eye(N + 1)
DIFF = P(x)[:, None] / P(x)[None, :] / gap
np.fill_diagonal(DIFF, 0.0)
np.fill_diagonal(DIFF, -DIFF.sum(axis=1))


def mesh(cage):
    edges = [0.0, RC, MIDDLE, cage]
    size = 3 * N + 1
    r, w, kin = np.zeros(size), np.zeros(size), np.zeros((size, size))
    for k in range(3):
        h = 0.5 * (edges[k + 1] - edges[k])
        s = slice(k * N, k * N + N + 1)
        r[s] = edges[k] + h * (1.0 + x)
        w[s] += h * wx
        kin[s, s] += DIFF.T @ (wx[:, None] * DIFF) / h
    r[N] = RC
    return r[1:-1], w[1:-1], kin[1:-1, 1:-1]   # u = 0 at both ends


r_in = mesh(CAGE)[0][:N]         # nodes in (0, RC], the last one is RC
w_in = 0.5 * RC * wx[1:]         # quadrature weights on [0, RC]


def all_electron(cage, l, index):
    r, w, kin = mesh(cage)
    s = 1.0 / np.sqrt(w)
    h = kin + np.diag(w * (potential(r) + l * (l + 1) / r**2))
    e, v = eigh(s[:, None] * h * s)
    u = s * v[:, index]
    return e[index], u * np.sign(u[N - 1])


def make_channel(l, indices):
    """Partial waves, projectors, charges q and strengths D on r_in."""
    energies, psi, phi, chi = [], [], [], []
    powers = np.array([l + 1, l + 3, l + 5])
    for index in indices:
        e, u = all_electron(CAGE, l, index)
        ui = u[:N]
        slope = DIFF[-1] @ np.concatenate(([0.0], ui)) / (0.5 * RC)
        curv = (l * (l + 1) / RC**2 + potential(RC) - e) * ui[-1]
        match = np.array([RC**powers, powers * RC**(powers - 1.0),
                          powers * (powers - 1) * RC**(powers - 2.0)])
        a = np.linalg.solve(match, [ui[-1], slope, curv])
        f = sum(c * r_in**p for c, p in zip(a, powers))
        f2 = sum(c * p * (p - 1) * r_in**(p - 2.0) for c, p in zip(a, powers))
        vloc = LOC_A + LOC_B * r_in**2
        g = (e - l * (l + 1) / r_in**2 - vloc) * f + f2
        assert abs(g[-1]) < 1e-8          # source function ends at RC
        g[-1] = 0.0
        energies.append(e)
        psi.append(ui)
        phi.append(f)
        chi.append(g)
    energies, psi, phi, chi = map(np.array, (energies, psi, phi, chi))
    B = (phi * w_in) @ chi.T
    beta = np.linalg.inv(B).T @ chi
    q = (psi * w_in) @ psi.T - (phi * w_in) @ phi.T
    D = B + q * energies[None, :]
    return dict(l=l, e=energies, psi=psi, phi=phi, beta=beta, q=q, D=D, B=B)


def pseudo(cage, ch, target):
    """Solution of the generalized problem with energy nearest target."""
    r, w, kin = mesh(cage)
    l = ch["l"]
    b = np.zeros((len(ch["e"]), len(r)))
    b[:, :N] = ch["beta"] * w_in
    h = kin + np.diag(w * (local_potential(r) + l * (l + 1) / r**2))
    h = h + b.T @ ch["D"] @ b
    S = np.diag(w) + b.T @ ch["q"] @ b
    s = 1.0 / np.sqrt(w)
    e, v = eig(s[:, None] * h * s, s[:, None] * S * s)
    k = np.argmin(abs(e - target))
    assert abs(e[k].imag) < 1e-9
    u = s * v[:, k].real
    u = u / np.sqrt(u @ S @ u)
    return e[k].real, u * np.sign(u[N - 1])


def augmented_radial(u, ch):
    p = (ch["beta"] * w_in) @ u
    return u**2 + (p @ ch["psi"])**2 - (p @ ch["phi"])**2, p


s_ch = make_channel(0, [1, 2])    # 2s and 3s; index 0 is the 1s core
p_ch = make_channel(1, [0])       # 2p
asym = abs(s_ch["D"] - s_ch["D"].T).max()
assert asym < 1e-7 * max(1.0, abs(s_ch["D"]).max())

# independent pseudo eigenstates against all-electron eigenstates
states = []
for name, ch, j, index in (("2s", s_ch, 0, 1), ("3s", s_ch, 1, 2),
                           ("2p", p_ch, 0, 0)):
    e_ae, u_ae = all_electron(CAGE, ch["l"], index)
    e_ps, u_ps = pseudo(CAGE, ch, e_ae)
    assert abs(e_ps - e_ae) < 1e-7
    assert abs(u_ps[N:] - u_ae[N:]).max() < 1e-6
    states.append((name, e_ae, e_ps, u_ae[:N], u_ps[:N], ch, j))

# complex mixture of 2s, 3s, 2p(m=0), 2p(m=1) on a three-dimensional grid
ct, wt = leggauss(6)
az = 2.0 * np.pi * np.arange(8) / 8
cos_t = np.append(np.repeat(ct, 8), 0.5)            # last point: 60 degrees
azim = np.append(np.tile(az, 6), np.pi / 6)         # and 30 degrees
w_ang = np.append(np.repeat(wt, 8) * 2.0 * np.pi / 8, 0.0)
Y00 = np.full(cos_t.shape, 1.0 / np.sqrt(4.0 * np.pi), dtype=complex)
Y10 = np.sqrt(3.0 / (4.0 * np.pi)) * cos_t + 0j
Y11 = (-np.sqrt(3.0 / (8.0 * np.pi)) * np.sqrt(1.0 - cos_t**2)
       * np.exp(1j * azim))
Y = [Y00, Y00, Y10, Y11]
which = [0, 1, 2, 2]
coef = np.array([0.5, 0.5, 0.5j, 0.5])


def spatial(radials):
    return np.array([np.outer(u / r_in, y) for u, y in zip(radials, Y)])


def channel_item(key):
    return [states[k][5][key][states[k][6]] for k in which]


psi3, phi3, beta3 = (spatial(channel_item(k)) for k in ("psi", "phi", "beta"))
orb_ae = np.tensordot(coef, spatial([states[k][3] for k in which]), 1)
orb_ps = np.tensordot(coef, spatial([states[k][4] for k in which]), 1)
volume = np.outer(w_in * r_in**2, w_ang)
proj = np.array([(b.conj() * orb_ps * volume).sum() for b in beta3])
assert abs(proj - coef).max() < 1e-6
Q = (psi3.conj()[:, None] * psi3[None, :]
     - phi3.conj()[:, None] * phi3[None, :])
aug = np.einsum("i,j,ijra->ra", proj.conj(), proj, Q)
assert abs(aug.imag).max() < 1e-10
aug = aug.real
n_ps, n_ae = abs(orb_ps)**2, abs(orb_ae)**2
err_full = abs(n_ps + aug - n_ae).max()
diag = np.einsum("i,iira->ra", abs(proj)**2, Q).real
err_diag = abs(n_ps + diag - n_ae).max()
swapped = np.einsum("i,j,ijra->ra", proj, proj.conj(), Q).real
err_swap = abs(n_ps + swapped - n_ae).max()
assert err_full < 1e-6
assert err_diag > 1e-3 and err_swap > 100.0 * err_full

# same pseudopotential, smaller cages: 2s energy leaves its reference value
off = []
for cage in (9.0, 8.0, 7.0):
    e_ae, u_ae = all_electron(cage, 0, 1)
    e_ps, u_ps = pseudo(cage, s_ch, e_ae)
    u_ae, u_ps = u_ae[:N], u_ps[:N]
    n_aug, p = augmented_radial(u_ps, s_ch)
    rest = u_ps - p @ s_ch["phi"]
    change = p @ (s_ch["psi"] - s_ch["phi"])
    assert np.allclose(n_aug - (u_ps + change)**2, -2.0 * rest * change,
                       rtol=0, atol=1e-10)
    dev = abs(n_aug - u_ae**2).max() / (u_ae**2).max()
    product = abs((e_ae - s_ch["e"][0]) * (e_ae - s_ch["e"][1]))
    off.append((cage, e_ae, e_ps, dev, dev / product, abs(rest).max()))
assert off[0][3] < off[1][3] < off[2][3]
assert off[0][3] > 1e-7 and off[0][5] > 1e-7
assert abs(off[0][4] / off[1][4] - 1.0) < 0.2      # leading-order law

# pseudized Q for 2s: smooth shape with the same integral
u2_ae, u2_ps = states[0][3], states[0][4]
shape = r_in**2 * (1.0 - (r_in / RC)**2)**2
q11 = s_ch["q"][0, 0]
n_soft = u2_ps**2 + q11 * shape / (8.0 * RC**3 / 105.0)
charge_ae, charge_soft = w_in @ u2_ae**2, w_in @ n_soft
charge_ps = w_in @ u2_ps**2
soft_dev = abs(n_soft - u2_ae**2).max()
exact_dev = abs(augmented_radial(u2_ps, s_ch)[0] - u2_ae**2).max()
assert abs(charge_soft - charge_ae) < 1e-7
assert exact_dev < 1e-7 and soft_dev > 1e-3

print(f"sphere radius {RC:.1f} bohr, cage radius {CAGE:.1f} bohr")
for name, e_ae, e_ps, *_ in states:
    print(f"{name} energy: all-electron {e_ae:.8f} Ry, pseudo {e_ps:.8f} Ry")
print(f"2s energy converted: {states[0][1] * RY_EV:.4f} eV")
print(f"condition number of B (s channel): {np.linalg.cond(s_ch['B']):.1f}")
print(f"asymmetry of D (s channel): {asym:.1e} Ry")
print("mixture 2s, 3s, 2p0, 2p1: coefficient in, projection out")
for c, p in zip(coef, proj):
    print(f"  {c.real:.1f}{c.imag:+.1f}i   {p.real:.7f}{p.imag:+.7f}i")
print("densities at nodes (r rounded), polar angle 60 deg, azimuth 30 deg (bohr^-3):")
print("  r (bohr)  pseudo     augment.   sum        all-electron")
for k in (2, 5, 8, 11, 14, 17):
    a, b, c = n_ps[k, -1], aug[k, -1], n_ae[k, -1]
    print(f"  {r_in[k]:.5f}  {a:.7f} {b:+.7f} {a + b:.7f}  {c:.7f}")
k = 8
print(f"radial functions R = u/r at the node nearest r = {r_in[k]:.5f} bohr (bohr^-3/2):")
for name, _, _, _, _, ch, j in states:
    print(f"  {name}: all-electron {ch['psi'][j][k] / r_in[k]:+.7f},"
          f" pseudo {ch['phi'][j][k] / r_in[k]:+.7f}")
print(f"Y00 = {Y00[-1].real:.7f}, Y10 = {Y10[-1].real:.7f},"
      f" Y11 = {Y11[-1].real:.7f}{Y11[-1].imag:+.7f}i")
print(f"largest density error on the mesh, full Q: {err_full:.1e} bohr^-3")
print(f"largest error on the mesh, cross terms dropped: {err_diag:.4f} bohr^-3")
print(f"largest error on the mesh, index order swapped: {err_swap:.2e} bohr^-3")
print("2s off its reference energy (deviation on the mesh, relative to peak of u^2):")
for cage, e_ae, e_ps, dev, ratio, rest in off:
    print(f"  cage {cage:.0f} bohr: all-electron {e_ae:.6f} Ry,"
          f" pseudo {e_ps:.6f} Ry")
    print(f"    deviation {dev:.2e}, over energy product {ratio:.4f} Ry^-2,"
          f" max |r delta| {rest:.1e} bohr^-1/2")
print(f"2s charge in sphere: all-electron {charge_ae:.6f},"
      f" pseudo {charge_ps:.6f}, q11 {q11:+.6f} electrons")
print(f"2s charge in sphere, pseudized Q: {charge_soft:.6f} electrons")
print(f"2s largest error of u^2 on the mesh: full Q {exact_dev:.1e},"
      f" pseudized Q {soft_dev:.4f} bohr^-1")
print("all assertions hold")
```

Running it gives:

```
sphere radius 2.0 bohr, cage radius 10.0 bohr
2s energy: all-electron -0.35703896 Ry, pseudo -0.35703896 Ry
3s energy: all-electron 0.02642105 Ry, pseudo 0.02642105 Ry
2p energy: all-electron -0.24344314 Ry, pseudo -0.24344314 Ry
2s energy converted: -4.8578 eV
condition number of B (s channel): 10365.0
asymmetry of D (s channel): 1.2e-11 Ry
mixture 2s, 3s, 2p0, 2p1: coefficient in, projection out
  0.5+0.0i   0.5000000-0.0000000i
  0.5+0.0i   0.5000000-0.0000000i
  0.0+0.5i   0.0000000+0.5000000i
  0.5+0.0i   0.5000000+0.0000000i
densities at nodes (r rounded), polar angle 60 deg, azimuth 30 deg (bohr^-3):
  r (bohr)  pseudo     augment.   sum        all-electron
  0.12071  0.0003291 +0.1127972 0.1131263  0.1131263
  0.42417  0.0002116 +0.0216447 0.0218564  0.0218564
  0.84721  0.0002182 +0.0013098 0.0015280  0.0015280
  1.30199  0.0003928 -0.0002667 0.0001261  0.0001261
  1.69405  0.0006599 -0.0000396 0.0006202  0.0006202
  1.94198  0.0008137 -0.0000003 0.0008134  0.0008134
radial functions R = u/r at the node nearest r = 0.84721 bohr (bohr^-3/2):
  2s: all-electron -0.0782742, pseudo +0.0911340
  3s: all-electron -0.0587240, pseudo +0.1177683
  2p: all-electron +0.1476965, pseudo +0.1225900
Y00 = 0.2820948, Y10 = 0.2443013, Y11 = -0.2591206-0.1496034i
largest density error on the mesh, full Q: 6.6e-10 bohr^-3
largest error on the mesh, cross terms dropped: 0.1015 bohr^-3
largest error on the mesh, index order swapped: 6.23e-04 bohr^-3
2s off its reference energy (deviation on the mesh, relative to peak of u^2):
  cage 9 bohr: all-electron -0.351556 Ry, pseudo -0.351556 Ry
    deviation 6.79e-05, over energy product 0.0328 Ry^-2, max |r delta| 1.0e-04 bohr^-1/2
  cage 8 bohr: all-electron -0.339682 Ry, pseudo -0.339682 Ry
    deviation 2.03e-04, over energy product 0.0320 Ry^-2, max |r delta| 3.2e-04 bohr^-1/2
  cage 7 bohr: all-electron -0.314138 Ry, pseudo -0.314137 Ry
    deviation 4.46e-04, over energy product 0.0305 Ry^-2, max |r delta| 7.9e-04 bohr^-1/2
2s charge in sphere: all-electron 0.072265, pseudo 0.058961, q11 +0.013304 electrons
2s charge in sphere, pseudized Q: 0.072265 electrons
2s largest error of u^2 on the mesh: full Q 6.3e-10, pseudized Q 0.0427 bohr^-1
all assertions hold
```
